# Translations and Condition Number in Conjugate-Gradient Relaxation of Keating Alloys: a program that tests the result

```python
# RESULT UNDER TEST
# A periodic Keating crystal has a force-constant matrix K with three zero modes
# (rigid translations). Conjugate gradients (CG) with zero net force converge on
# the complement with
#   |e_k|_K <= 2 ((sqrt(kappa)-1)/(sqrt(kappa)+1))**k |e_0|_K,
#   kappa = largest eigenvalue / smallest NONZERO eigenvalue of K.
# A constant net force destroys convergence unless it is projected out.
# Uniform unstressed crystal, n cubic cells per edge, beta <= alpha:
#   kappa ~ 4 (alpha+beta)^2 n^2 / (pi^2 alpha beta).
# alpha, beta: Keating stretching and bending constants (N/m); d: bond length (m);
# u: atomic displacements (m); e: distance from the minimum; |e|_K = sqrt(e.K.e).
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh, eigvalsh, solve
from scipy.optimize import minimize_scalar
from scipy.constants import atomic_mass

rng = np.random.default_rng(7)
PM = 1e-12
OFFSETS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
D_AB = np.array([245.0, 260.0]) * PM
ALPHA_AB = np.array([40.0, 35.0])
BETA_AB = np.array([9.0, 6.0])
MASS_ABC = np.array([70.0, 115.0, 75.0]) * atomic_mass
X_B = 0.25
mix = np.array([1 - X_B, X_B])
d0, alpha0, beta0 = mix @ D_AB, mix @ ALPHA_AB, mix @ BETA_AB
a0 = 4 * d0 / np.sqrt(3)


class Keating:
    """Zincblende supercell; d, alpha, beta are given per cation."""

    def __init__(self, reps, edges, d, alpha, beta):
        period = 4 * np.array(reps)
        fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
        cat = np.array([4 * np.array(c) + f
                        for c in itertools.product(*map(range, reps)) for f in fcc])
        nc = len(cat)
        self.n_atoms = 2 * nc
        where = {tuple((c + 1) % period): nc + i for i, c in enumerate(cat)}
        self.cation = np.repeat(np.arange(nc), 4)
        self.anion = np.array([where[tuple((c + o) % period)]
                               for c in cat for o in OFFSETS])
        nb = len(self.cation)
        self.r0 = np.tile(OFFSETS, (nc, 1)) * np.array(edges) / 4
        rows = np.arange(nb)
        self.B = sp.csr_matrix(
            (np.r_[np.ones(nb), -np.ones(nb)],
             (np.r_[rows, rows], np.r_[self.anion, self.cation])),
            shape=(nb, self.n_atoms))
        at_atom = [[] for _ in range(self.n_atoms)]
        for b in range(nb):
            at_atom[self.cation[b]].append(b)
            at_atom[self.anion[b]].append(b)
        pairs = np.array([q for lst in at_atom for q in itertools.combinations(lst, 2)])
        db, ab, bb = (np.broadcast_to(v, nc)[self.cation] for v in (d, alpha, beta))
        i, j = pairs.T
        self.b, self.c = np.r_[rows, i], np.r_[rows, j]
        self.w = np.r_[3 * ab / (8 * db**2),
                       3 * (bb[i] + bb[j]) / 2 / (8 * db[i] * db[j])]
        self.target = np.r_[db**2, -db[i] * db[j] / 3]

    def bonds(self, u):
        return self.r0 + self.B @ u.reshape(-1, 3)

    def mismatch(self, r):
        return np.sum(r[self.b] * r[self.c], axis=1) - self.target

    def energy(self, u):
        return np.sum(self.w * self.mismatch(self.bonds(u))**2)

    def gradient(self, u):
        r = self.bonds(u)
        f = (2 * self.w * self.mismatch(r))[:, None]
        G = np.zeros_like(r)
        np.add.at(G, self.b, f * r[self.c])
        np.add.at(G, self.c, f * r[self.b])
        return (self.B.T @ G).ravel()

    def hessian(self, u, prestress=True):
        r = self.bonds(u)
        nt = len(self.w)
        row, col, val = [], [], []
        for one, other in ((self.b, self.c), (self.c, self.b)):
            for atom, sign in ((self.anion[one], 1), (self.cation[one], -1)):
                for k in range(3):
                    row.append(np.arange(nt))
                    col.append(3 * atom + k)
                    val.append(sign * r[other][:, k])
        J = sp.csr_matrix((np.concatenate(val),
                           (np.concatenate(row), np.concatenate(col))),
                          shape=(nt, 3 * self.n_atoms))
        K = J.T @ sp.diags(2 * self.w) @ J
        if prestress:
            S = (self.B[self.b].T @ sp.diags(2 * self.w * self.mismatch(r))
                 @ self.B[self.c])
            K = K + sp.kron(S + S.T, sp.eye(3))
        K = K.toarray()
        return (K + K.T) / 2

    def line_minimum(self, u, p):
        r, q = self.bonds(u), self.B @ p.reshape(-1, 3)
        g0 = self.mismatch(r)
        g1 = np.sum(r[self.b] * q[self.c] + q[self.b] * r[self.c], axis=1)
        g2 = np.sum(q[self.b] * q[self.c], axis=1)
        c0 = 2 * np.sum(self.w * g0 * g1)
        c1 = 2 * np.sum(self.w * (g1**2 + 2 * g0 * g2))
        c2 = 6 * np.sum(self.w * g1 * g2)
        c3 = 4 * np.sum(self.w * g2**2)
        assert c0 < 0 and c1 > 0
        s = -c0 / c1
        for _ in range(10):
            s -= (c0 + s * (c1 + s * (c2 + s * c3))) / (c1 + s * (2 * c2 + 3 * s * c3))
        assert s > 0
        assert abs(c0 + s * (c1 + s * (c2 + s * c3))) < 1e-9 * abs(c0)
        return s


def translations(n_atoms):
    return np.tile(np.eye(3), (n_atoms, 1)) / np.sqrt(n_atoms)


def nonlinear_cg(model, u, max_steps, force_ratio=0.0):
    path = [u.copy()]
    g = model.gradient(u)
    start = np.linalg.norm(g)
    p = -g
    for _ in range(max_steps):
        if p @ g >= 0:
            p = -g
        u = u + model.line_minimum(u, p) * p
        path.append(u.copy())
        new = model.gradient(u)
        if np.linalg.norm(new) <= force_ratio * start:
            break
        p = -new + max(0.0, new @ (new - g) / (g @ g)) * p
        g = new
    return path


def newton_polish(model, u):
    """Newton steps with the translations lifted to a nonzero eigenvalue."""
    T = translations(model.n_atoms)
    for _ in range(3):
        H = model.hessian(u)
        u = u + solve(H + 100 * T @ T.T, -model.gradient(u), assume_a="pos")
    return u


def linear_cg(A, rhs, steps, T=None, directions=None, least_curvature=0.0):
    """CG from zero. T: modes to project out. directions: list that collects the
    search directions used. Stops when p.A.p/p.p drops below least_curvature."""
    x, r = np.zeros_like(rhs), rhs.copy()
    if T is not None:
        r = r - T @ (T.T @ r)
    p, path = r.copy(), [x.copy()]
    for _ in range(steps):
        Ap = A @ p
        if p @ Ap < least_curvature * (p @ p):
            break
        if directions is not None:
            directions.append(p.copy())
        step = (r @ r) / (p @ Ap)
        x = x + step * p
        new = r - step * Ap
        if T is not None:
            new = new - T @ (T.T @ new)
        p = new + (new @ new) / (r @ r) * p
        r = new
        path.append(x.copy())
    return path


def knorm(K, v):
    return np.sqrt(abs(v @ (K @ v)))


def first_below(errors, ratio=1e-6):
    hits = np.flatnonzero(np.array(errors) <= ratio * errors[0])
    assert len(hits) > 0
    return int(hits[0])


def step_bound(kappa, ratio=1e-6):
    return int(np.ceil(0.5 * np.sqrt(kappa) * np.log(2 / ratio)))


def decay_factor(kappa):
    return (np.sqrt(kappa) - 1) / (np.sqrt(kappa) + 1)


def check_chebyshev(errors, kappa):
    for k, err in enumerate(errors):
        if err < 1e-7 * errors[0]:
            break
        assert err <= 2 * decay_factor(kappa)**k * errors[0]


def checked_spectrum(K):
    """Eigenvalues, after testing that exactly three vanish and none is negative."""
    ev = eigvalsh(K)
    assert np.max(np.abs(ev[:3])) < 1e-9 * ev[-1] and ev[3] > 1e-4 * ev[-1]
    return ev


# Rigidity of a chair ring: rotations about its six bond lines are independent.
a, b, c = OFFSETS[:3]
pos, lines = np.zeros(3), []
for direction, sign in ((a, 1), (b, -1), (c, 1), (a, -1), (b, 1), (c, -1)):
    lines.append(np.r_[direction, np.cross(pos, direction)])
    pos = pos + sign * direction
assert np.allclose(pos, 0)
ring_rank = np.linalg.matrix_rank(np.array(lines))
assert ring_rank == 6

# Height of a coherently strained uniform crystal, from linear elasticity;
# direct minimization tests the strain ratio.
poisson = 2 * (alpha0 - beta0) / (alpha0 + 3 * beta0)
tiny = 1e-4


def strained_energy(ratio):
    edges = a0 * np.array([1 + tiny, 1 + tiny, 1 + ratio * tiny])
    m = Keating((1, 1, 1), edges, d0, alpha0, beta0)
    return m.energy(np.zeros(3 * m.n_atoms)) * 1e25


best = minimize_scalar(strained_energy, bounds=(-3, 1), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.x + poisson) < 2e-3
a_sub = 4 * D_AB[0] / np.sqrt(3)
misfit = a_sub / a0 - 1
height = a0 * (1 - poisson * misfit)
print(f"Mean alpha, beta: {alpha0:.3f}, {beta0:.3f} N/m; mean bond {d0/PM:.2f} pm")
print(f"Free and substrate lattice constants: {a0/PM:.2f}, {a_sub/PM:.2f} pm")
print(f"In-plane strain {100*misfit:.3f} %; 2*C12/C11 = {poisson:.4f}")
print(f"  same ratio from energy minimization: {-best.x:.4f}")
print(f"Cell height per cubic cell: {height/PM:.2f} pm; ring rank {ring_rank}")


# Uniform crystal: spectrum against elastic and optical formulas.
def uniform_spectrum(reps, edges=(a0, a0, a0)):
    m = Keating(reps, edges, d0, alpha0, beta0)
    ev = checked_spectrum(m.hessian(np.zeros(3 * m.n_atoms)))
    return ev[3], ev[-1]


def soft_formula(n):
    return 2 * np.pi**2 * alpha0 * beta0 / ((alpha0 + beta0) * n**2)


deviation = {}
for n in (8, 16):
    low, _ = uniform_spectrum((n, 1, 1))
    deviation[n] = low / soft_formula(n) - 1
    print(f"Uniform {n}x1x1: lambda_min {low:.5f}, formula {soft_formula(n):.5f} N/m")
assert abs(deviation[16]) < 0.01
assert 3.5 < deviation[8] / deviation[16] < 4.5
print(f"Formula lambda_max = 8(alpha+beta): {8*(alpha0+beta0):.3f} N/m")
kappa_uniform = {}
for n in (2, 3, 4):
    low, high = uniform_spectrum((n, n, n))
    low_line, _ = uniform_spectrum((n, 1, 1))
    assert abs(high / (8 * (alpha0 + beta0)) - 1) < 1e-8
    assert abs(low / low_line - 1) < 0.1
    kappa_uniform[n] = high / low
    estimate = 4 * (alpha0 + beta0)**2 * n**2 / (np.pi**2 * alpha0 * beta0)
    # Lattice dispersion corrects the long-wave formula at relative order 1/n^2.
    assert abs(kappa_uniform[n] / estimate - 1) < 1 / n**2
    print(f"Uniform n={n}: lambda_min {low:.4f} (n x1x1: {low_line:.4f}) N/m,"
          f" kappa {high/low:.2f}, formula {estimate:.2f}")


def random_species(n):
    nc = 4 * n**3
    kind = np.zeros(nc, dtype=int)
    kind[rng.permutation(nc)[:round(X_B * nc)]] = 1
    return kind


def make_alloy(n, kind, contrast=1.0):
    """contrast scales all species differences and the misfit together."""
    d, al, be = (mean + contrast * (pair[kind] - mean) for mean, pair in
                 ((d0, D_AB), (alpha0, ALPHA_AB), (beta0, BETA_AB)))
    side = a0 * (1 + contrast * misfit)
    tall = a0 * (1 - contrast * poisson * misfit)
    return Keating((n, n, n), (side, side, tall), d, al, be)


saved = None
for n in (2, 3, 4):
    kind = random_species(n)
    model = make_alloy(n, kind)
    size = 3 * model.n_atoms
    T = translations(model.n_atoms)
    path = nonlinear_cg(model, np.zeros(size), 500, 1e-8)
    u = newton_polish(model, path[-1])
    assert np.linalg.norm(u - path[-1]) < 1e-6 * np.linalg.norm(u)
    K = model.hessian(u)
    ev = checked_spectrum(K)
    kappa = ev[-1] / ev[3]
    e0 = rng.normal(size=size) * 0.1 * PM
    e0 -= T @ (T.T @ e0)
    near = nonlinear_cg(model, u + e0, step_bound(kappa) + 5, 1e-8)
    errors = [knorm(K, v - u) for v in near]
    check_chebyshev(errors, kappa)
    used = first_below(errors)
    assert used <= step_bound(kappa)
    print(f"Alloy n={n}, N={model.n_atoms}: lambda_min {ev[3]:.4f},"
          f" lambda_max {ev[-1]:.3f} N/m, kappa {kappa:.2f}")
    print(f"  steps for error ratio 1e-6: bound {step_bound(kappa)}, observed {used}")
    if n < 4:
        low, high = uniform_spectrum((n, n, n), (a_sub, a_sub, height))
        bare = eigvalsh(model.hessian(u, prestress=False))
        print(f"  kappa: strained uniform {high/low:.2f},"
              f" alloy without prestress term {bare[-1]/bare[3]:.2f}")
    if n == 2:
        # The alloy must return to the uniform crystal linearly in the contrast.
        change = {1.0: kappa / kappa_uniform[2] - 1}
        for contrast in (0.02, 0.01):
            weak = make_alloy(2, kind, contrast)
            uw = newton_polish(weak, nonlinear_cg(weak, np.zeros(size), 200, 1e-6)[-1])
            evw = checked_spectrum(weak.hessian(uw))
            change[contrast] = evw[-1] / evw[3] / kappa_uniform[2] - 1
        assert abs(change[0.01]) < 0.02
        assert 1.6 < change[0.02] / change[0.01] < 2.4
        print(f"  kappa change from uniform: contrast 0.01 {change[0.01]:.5f},"
              f" 0.02 {change[0.02]:.5f}, 1 {change[1.0]:.4f}")
    if n == 3:
        saved = model, kind, path, u, K, ev, kappa, T

model, kind, path, u_min, K, ev, kappa, T = saved
size = len(u_min)

# Derivatives against finite differences at the unrelaxed sites.
v = rng.normal(size=size)
h = 0.01 * PM
zero = np.zeros(size)
slope = (model.energy(h * v) - model.energy(-h * v)) / (2 * h)
scale = np.linalg.norm(model.gradient(zero)) * np.linalg.norm(v)
assert abs(slope - model.gradient(zero) @ v) < 1e-5 * scale
curv = (model.gradient(h * v) - model.gradient(-h * v)) / (2 * h)
Kv = model.hessian(zero) @ v
assert np.linalg.norm(curv - Kv) < 1e-5 * np.linalg.norm(Kv)

# Full relaxation of the 216-atom alloy.
energies = [model.energy(x) for x in path]
assert np.all(np.diff(energies) < 1e-12 * energies[0])
drift = np.linalg.norm(path[-1].reshape(-1, 3).mean(axis=0))
rms = np.sqrt(np.sum(path[-1]**2) / model.n_atoms)
assert drift < 1e-10 * rms
lengths = np.linalg.norm(model.bonds(u_min), axis=1)
bond_kind = kind[model.cation]
print("216-atom alloy, relaxation from ideal sites:")
print(f"  energy per atom: {energies[0]/model.n_atoms:.4e} ->"
      f" {energies[-1]/model.n_atoms:.4e} J")
print(f"  steps to force ratio 1e-8: {len(path)-1}; rms displacement {rms/PM:.3f} pm")
print(f"  drift of mean position, no projection: {drift/PM:.1e} pm")
print(f"  ideal-site bond {np.linalg.norm(model.r0[0])/PM:.2f} pm; relaxed means"
      f" A-C {lengths[bond_kind == 0].mean()/PM:.2f},"
      f" B-C {lengths[bond_kind == 1].mean()/PM:.2f} pm")

# Nonlinear CG tends to linear CG in proportion to the starting amplitude.
shape = rng.normal(size=size)
shape -= T @ (T.T @ shape)
departure = []
for amplitude in (0.1 * PM, 0.01 * PM):
    e0 = amplitude * shape
    non = nonlinear_cg(model, u_min + e0, 8)[-1] - u_min
    lin = e0 + linear_cg(K, -K @ e0, 8)[-1]
    departure.append(knorm(K, non - lin) / knorm(K, e0))
assert 5 < departure[0] / departure[1] < 20
print(f"Nonlinear minus linear CG after 8 steps, relative: {departure[0]:.2e}"
      f" (0.1 pm start), {departure[1]:.2e} (0.01 pm)")

# Linear problem K x = rhs with known solution, zero net force.
goal = PM * shape
rhs = K @ goal
limit = step_bound(kappa) + 10
free = linear_cg(K, rhs, limit)
proj = linear_cg(K, rhs, limit, T)
assert max(np.linalg.norm(p - q) for p, q in zip(free, proj)) \
    < 1e-8 * np.linalg.norm(goal)
free_err = [knorm(K, x - goal) for x in free]
check_chebyshev(free_err, kappa)
free_steps = first_below(free_err)

# Three distinct eigenvalues in the error: three steps suffice, two do not.
_, modes = eigh(K)
three = PM * (modes[:, 3] + modes[:, size // 2] + modes[:, -1])
short = [knorm(K, x - three) / knorm(K, three) for x in linear_cg(K, K @ three, 3)]
assert short[3] < 1e-8 < 1e-4 < short[2]
print(f"Three-mode error ratio after 2 and 3 steps: {short[2]:.2e}, {short[3]:.1e}")

# A net force in the data: no convergence without projection. The search direction
# turns into a translation, so the run ends while p.K.p is still well resolved.
eta = 1e-3 * np.linalg.norm(rhs)
bad_rhs = rhs + eta * T[:, 0]
used_p = []
bad = linear_cg(K, bad_rhs, 80, directions=used_p, least_curvature=1e-10 * ev[-1])
assert len(used_p) < 80
bad_err = np.array([knorm(K, x - goal) for x in bad])
floor = eta / np.sqrt(2 * ev[-1])
pair_max = np.maximum(bad_err[1:], bad_err[:-1])
assert np.all(pair_max >= 0.99 * floor)
shift = np.array([T[:, 0] @ x for x in bad]) / np.sqrt(model.n_atoms)
assert np.all(np.diff(shift) > 0)
tilt = []
for k, p in enumerate(used_p):
    along = T.T @ p
    tilt.append(np.linalg.norm(p - T @ along) / np.linalg.norm(along))
    assert tilt[-1] <= 2 * decay_factor(kappa)**k * np.linalg.norm(rhs) / eta
assert bad_err[-1] > 10 * bad_err.min()
cured = linear_cg(K, bad_rhs, limit, T)
cured_ratio = knorm(K, cured[-1] - goal) / free_err[0]
assert cured_ratio < 1e-6
print(f"Net force of 1e-3 of the force norm, no projection, {len(used_p)} steps"
      " until curvature is lost:")
print(f"  smallest two-step error {pair_max.min()/free_err[0]:.2e},"
      f" proven floor {floor/free_err[0]:.2e} (relative)")
print(f"  smallest error {bad_err.min()/free_err[0]:.2e} at step"
      f" {bad_err.argmin()}, last error {bad_err[-1]/free_err[0]:.2e} (relative)")
print(f"  direction, internal/translational part: first {tilt[0]:.2e},"
      f" last {tilt[-1]:.2e}")
print(f"  rigid shift {shift[-1]/PM:.3e} pm; start rms"
      f" {np.sqrt(np.sum(goal**2)/model.n_atoms)/PM:.3f} pm")
print(f"  with projection, error ratio after {limit} steps: {cured_ratio:.1e}")

# Pinning one atom.
Kpin = K[3:, 3:]
evpin = eigvalsh(Kpin)
self_min = eigvalsh(K[:3, :3])[0]
pin_cap = self_min / (model.n_atoms - 1)
assert 0 < evpin[0] <= pin_cap * (1 + 1e-9)
kappa_pin = evpin[-1] / evpin[0]
assert kappa_pin > kappa
pin_path = linear_cg(Kpin, rhs[3:], step_bound(kappa_pin) + 10)
pin_err = [knorm(K, np.r_[np.zeros(3), x] - goal) for x in pin_path]
check_chebyshev(pin_err, kappa_pin)
pin_steps = first_below(pin_err)
print(f"Pinned atom: lambda_min {evpin[0]:.4f}, cap {pin_cap:.4f} N/m,"
      f" kappa {kappa_pin:.2f}")
print(f"  linear CG steps to 1e-6: free {free_steps}, pinned {pin_steps};"
      f" bounds {step_bound(kappa)}, {step_bound(kappa_pin)}")

# Mass-weighted dynamical matrix.
mass = np.repeat(np.r_[MASS_ABC[kind], np.full(len(kind), MASS_ABC[2])], 3)
root = np.sqrt(mass)
D = K / np.outer(root, root)
evd = checked_spectrum(D)
kappa_d = evd[-1] / evd[3]
mass_ratio = mass.max() / mass.min()
assert 1 / mass_ratio <= kappa_d / kappa <= mass_ratio
scaled = linear_cg(D, rhs / root, step_bound(kappa_d) + 10)
scaled_err = [knorm(K, y / root - goal) for y in scaled]
check_chebyshev(scaled_err, kappa_d)
freq = np.sqrt(evd[[3, -1]]) / (2 * np.pi) / 1e12
print(f"Dynamical matrix: frequencies {freq[0]:.3f} to {freq[1]:.3f} THz,"
      f" kappa {kappa_d:.2f}, mass ratio {mass_ratio:.3f}")
print(f"  mass-scaled CG steps to 1e-6: {first_below(scaled_err)},"
      f" bound {step_bound(kappa_d)}")
print("Model inputs A-C, B-C: d", D_AB / PM, "pm; alpha", ALPHA_AB,
      "N/m; beta", BETA_AB, "N/m")
print("Masses A, B, C:", np.round(MASS_ABC / atomic_mass, 3), "u; B fraction", X_B)
print("ALL CHECKS PASSED")
```

Output:

```
Mean alpha, beta: 38.750, 8.250 N/m; mean bond 248.75 pm
Free and substrate lattice constants: 574.46, 565.80 pm
In-plane strain -1.508 %; 2*C12/C11 = 0.9606
  same ratio from energy minimization: 0.9607
Cell height per cubic cell: 582.78 pm; ring rank 6
Uniform 8x1x1: lambda_min 2.08258, formula 2.09787 N/m
Uniform 16x1x1: lambda_min 0.52351, formula 0.52447 N/m
Formula lambda_max = 8(alpha+beta): 376.000 N/m
Uniform n=2: lambda_min 29.5260 (n x1x1: 29.5260) N/m, kappa 12.73, formula 11.20
Uniform n=3: lambda_min 14.1351 (n x1x1: 14.1351) N/m, kappa 26.60, formula 25.20
Uniform n=4: lambda_min 8.1453 (n x1x1: 8.1453) N/m, kappa 46.16, formula 44.81
Alloy n=2, N=64: lambda_min 24.8789, lambda_max 397.047 N/m, kappa 15.96
  steps for error ratio 1e-6: bound 29, observed 25
  kappa: strained uniform 13.92, alloy without prestress term 15.12
  kappa change from uniform: contrast 0.01 0.00134, 0.02 0.00270, 1 0.2532
Alloy n=3, N=216: lambda_min 12.7970, lambda_max 400.575 N/m, kappa 31.30
  steps for error ratio 1e-6: bound 41, observed 36
  kappa: strained uniform 29.16, alloy without prestress term 30.01
Alloy n=4, N=512: lambda_min 7.3879, lambda_max 402.006 N/m, kappa 54.41
  steps for error ratio 1e-6: bound 54, observed 45
216-atom alloy, relaxation from ideal sites:
  energy per atom: 5.0836e-21 -> 1.9721e-21 J
  steps to force ratio 1e-8: 44; rms displacement 7.218 pm
  drift of mean position, no projection: 2.3e-16 pm
  ideal-site bond 247.48 pm; relaxed means A-C 244.88, B-C 255.68 pm
Nonlinear minus linear CG after 8 steps, relative: 7.61e-05 (0.1 pm start), 7.60e-06 (0.01 pm)
Three-mode error ratio after 2 and 3 steps: 1.31e-01, 1.4e-14
Net force of 1e-3 of the force norm, no projection, 42 steps until curvature is lost:
  smallest two-step error 3.71e-03, proven floor 5.91e-04 (relative)
  smallest error 3.37e-03 at step 14, last error 8.25e+01 (relative)
  direction, internal/translational part: first 1.00e+03, last 3.21e-05
  rigid shift 9.824e+06 pm; start rms 1.718 pm
  with projection, error ratio after 51 steps: 2.2e-09
Pinned atom: lambda_min 0.2978, cap 0.7134 N/m, kappa 1344.88
  linear CG steps to 1e-6: free 35, pinned 76; bounds 41, 267
Dynamical matrix: frequencies 1.552 to 9.175 THz, kappa 34.95, mass ratio 1.643
  mass-scaled CG steps to 1e-6: 37, bound 43
Model inputs A-C, B-C: d [245. 260.] pm; alpha [40. 35.] N/m; beta [9. 6.] N/m
Masses A, B, C: [ 70. 115.  75.] u; B fraction 0.25
ALL CHECKS PASSED
```
